Gate-Controlled Tunnelling Width of a Monolayer Contact Barrier

**The length that electrostatics supplies**

Let a potential change by an amount V over a lateral distance L along a thin channel above a gate. Per unit contact width, the field inside the channel stores an energy of order ε₀ε_s t_s V²/L, where t_s is the channel thickness and ε_s its relative in-plane permittivity. The vertical field in the gate oxide, of thickness t and relative permittivity ε_ox, stores an energy of order ε₀ε_ox V²L/t. The first favours a gradual change, the second an abrupt one. They balance at L = λ, with

λ = √(Pt/ε_ox),  P = ε_s t_s.

P is a length, the polarizability of the channel sheet.

The contact fixes the barrier height φ, and the gate supplies an overdrive energy U. If λ is the one length in the problem, the barrier width must have the form

w = λ f(φ/U).

The function f follows roughly from a picture of a stretched string under a load. The gate pulls the band edge E down with a uniform load, PE'' ≈ ε_ox U/t, and the band is flat where it reaches the channel. Then φ ≈ ε_ox U w²/(2Pt), or

w ≈ λ√(2φ/U).

The height φ is a boundary value, while the oxide thickness enters through the curvature. A thinner dielectric bends the band more sharply, so an electron meets an equally high but narrower barrier.

Take rough values typical of monolayer MoS₂ on SiO₂: t_s = 0.65 nm, ε_s = 15, ε_ox = 3.9, φ = 0.30 eV and an overdrive of 1.0 V. Then P = 9.75 nm, and a 10 nm oxide gives λ = √(9.75 × 10/3.9) = 5.0 nm and w ≈ 5.0 × √0.6 ≈ 3.9 nm. A 4 nm oxide gives λ = 3.16 nm and w ≈ 2.4 nm. The derivation below shows what this estimate leaves out.

**The slice model**

The contact lies on top of the channel at x < 0, and the uncovered channel occupies x > 0. E(x) is the conduction-band edge measured from the Fermi level, with E(0) = φ. U is the electron charge q times the gate overdrive, counted from the gate voltage at which an uncharged channel would have its edge at the Fermi level. The gate therefore sits at −U on the scale of E. The drain bias is small.

Apply Gauss's law to a short slice of channel. With ψ = −E/q, the lateral flux leaving it per unit length is −ε₀Pψ'' = ε₀PE''/q. The flux arriving from the gate is C(E+U)/q, where C = ε₀ε_ox/t. The outflow minus the inflow equals the charge −qn, where n is the electron density per area. Multiplying by q gives

ε₀PE'' = C(E+U) − q²n.

Division by C produces λ again:

λ²E'' = E + U − q²n/C.

At low temperature n = 0 where E > 0, and n = −DE where E < 0. Here D = 2m/(πħ²) is the density of states for fourfold spin and valley degeneracy. Define r = q²D/C and b = 1/√(1+r). Beyond the barrier, x > w, the equation becomes λ²E'' = E/b² + U, and its bounded solution with E(w) = 0 is

E = −b²U{1 − exp[−(x−w)/(bλ)]}.

Its slope at w is E'(w) = −bU/λ.

Inside the barrier let s = w − x. The solution of λ²E'' = E + U with the same value and slope at s = 0 is

E = U[cosh(s/λ) − 1 + b sinh(s/λ)].

Now set E = φ at s = w, with y = 1 + φ/U and Z = exp(w/λ). Writing the hyperbolic functions as exponentials gives

(1+b)Z² − 2yZ + (1−b) = 0.

At Z = 1 the left side is 2 − 2y < 0, so one root lies on each side of 1. A positive width needs the larger root:

w = λ ln{[y + √(y²−1+b²)]/(1+b)}.

Without channel charge, b = 1 and w = λ ln(1+φ/U). The band edge then continues down to −U. In a conducting channel, electrons stop this descent near the Fermi level. For r ≫ 1, b tends to zero and

w = λ arccosh(1+φ/U).

For U ≫ φ this returns λ√(2φ/U), the string estimate.

With m = 0.5 free-electron masses, r = 194 for the 10 nm oxide and 78 for the 4 nm oxide, so the strong-screening limit is the relevant one. It gives 3.78 nm and 2.39 nm. Keeping the finite r gives 3.44 nm and 2.07 nm. The formula without channel charge would give 1.31 nm and 0.83 nm.

**Tunnelling in the slice model**

At the Fermi level the WKB transmission is

ln T = −(2√(2m)/ħ)∫₀^w √E dx.

For strong screening, cosh a − 1 = 2 sinh²(a/2) turns √E into √(2U) sinh(s/2λ). The integral is therefore

∫₀^w √E dx = 2λ√(2U)[cosh(w/2λ) − 1].

Since cosh²(w/2λ) = [cosh(w/λ)+1]/2 = 1 + φ/(2U),

ln T = −(8λ√(mU)/ħ)[√(1+φ/(2U)) − 1].

At fixed φ and U, |ln T| is proportional to λ, hence to √t. Thinning from 10 to 4 nm raises T from 6.0 × 10⁻⁴ to 9.2 × 10⁻³, a factor of 15.

WKB is not the source of this rise. Integrating the Schrödinger equation through the finite-r slice profiles, with a metal band 1 eV deep, gives a factor of 16.5. The separate transmissions are about twice the strong-screening WKB values, mainly because the WKB exponential omits a prefactor. The narrowing of the barrier by finite r contributes only about 20 per cent.

**Fringing fields**

The slice model lets oxide flux run only vertically. Here the barrier is shorter than the oxide is thick, so flux also leaves the high part of the band profile and returns to the low part. Air above the sheet carries such flux too. The sheet equation in the charge-free barrier is now

PE'' = J,  J = ε_ox(∂E/∂z)_below − (∂E/∂z)_above.

First find the oxide response to a unit step. Let the gate be at zero, and let the top surface be at 1 for x < x' and at 0 for x > x'. Write ξ = x − x' and ζ = exp[π(ξ+iz)/t], which maps the oxide strip onto the upper half-plane. The function

u = [arg ζ − arg(ζ+1)]/π

is harmonic and has the required boundary values. On the top surface ζ = −g, with g = exp(πξ/t), and differentiation gives

∂u/∂z = 1/[t(1−g)] = [1 − coth(πξ/2t)]/(2t).

For distances well below t this is approximately 1/(2t) − 1/(πξ), and the next term is −πξ/(12t²).

The band profile is a sum of small downward steps −E'(x')dx' of total height φ. Adding the uniform gate field U/t gives

(∂E/∂z)_below = (U+φ/2)/t − (1/π)∫₀^w [−E'(x')]/(x−x') dx',

with a principal value at x' = x.

In the air, the contact sidewall at x = 0 is held at φ. Reflecting E − φ as an odd function about the wall satisfies this condition. In a half-plane a unit downward step has the potential θ/π, where θ is the polar angle about the step, and its normal derivative at the surface is 1/(πξ). The step and its reflection therefore give

(∂E/∂z)_above = (1/π)∫₀^w [−E'(x')][1/(x−x') + 1/(x+x')] dx'.

One moment of the sheet equation is enough for an estimate of w. Multiply PE'' = J by x and integrate. The left side is P[xE'−E] between 0 and w, which equals P[φ+wE'(w)]. For strong screening E'(w) ≈ 0. On the right, use the parabolic profile of the loaded string, E = φ(1−x/w)², and let u = x/w and v = x'/w now denote scaled positions. The two fringing integrals become φw/π times

M₁ = 2∫₀¹∫₀¹ (1−v)u/(u−v) du dv,
M₂ = 2∫₀¹∫₀¹ (1−v)u/(u+v) du dv.

In M₁ the u-integral is 1 + v ln[(1−v)/v]. The product of v(1−v) with this logarithm is odd under v → 1−v and integrates to zero, so M₁ = 1. In M₂ the u-integral is 1 − v ln[(1+v)/v]. Integration by parts gives

∫₀¹ v ln[(1+v)/v] dv = 1/2,
∫₀¹ v² ln[(1+v)/v] dv = (2/3)ln 2 − 1/6.

Thus M₂ = 1 − 2[1/2 − (2/3)ln 2 + 1/6] = (4/3)ln 2 − 1/3. The oxide contributes ε_ox M₁ and the air M₁ + M₂, so the sum is ε_ox + a with

a = 2/3 + (4/3)ln 2 = 1.591.

The moment equation, divided by φ, is

[ε_ox(U+φ/2)/(2tφ)]w² − [(ε_ox+a)/π]w − P = 0.

The positive root is the corrected width. The middle term acts as extra sheet polarizability, proportional to the width itself. Finite r can be included by borrowing the slice value E'(w) = −bU/λ, which subtracts ε_ox Ubλ/(tφ) from the bracket multiplying w.

For the parabolic profile ∫√E dx = √φ w/2, and therefore

ln T ≈ −√(2mφ) w/ħ.

**The two oxides compared**

For t = 10 nm the quadratic coefficient is 3.9 × 1.15/(2 × 10 × 0.3) = 0.748 nm⁻¹, and the linear one is 5.491/π = 1.748. Hence

w = [1.748 + √(1.748² + 4 × 0.748 × 9.75)]/(2 × 0.748) ≈ 4.97 nm.

For t = 4 nm the quadratic coefficient is 1.869 nm⁻¹ and w = 2.80 nm. With √(2mφ)/ħ = 1.98 nm⁻¹, ln T is −9.85 and −5.55, so T rises from 5.3 × 10⁻⁵ to 3.9 × 10⁻³. The gain is about 70, compared with 15 in the slice model.

The larger gain follows from the linear term of the quadratic, which widens both barriers and also strengthens the dependence on t. At fixed φ and U its first coefficient varies as 1/t. Without the linear term w would vary as √t; if the linear term dominated P, w would vary as t. The actual width lies between these laws.

A numerical solution of the two-dimensional Poisson problem, with the top contact, oxide, air and finite r, provides a comparison that assumes no profile. Its widths are 4.66 and 2.48 nm, against 4.57 and 2.45 nm from the moment equation at the same r. Its WKB exponents are −9.47 and −5.26, a gain of 67. A finer grid and a larger domain move the widths by about 0.01 nm and the transmissions and gains by about 2 per cent, so that this gain becomes 66. When the sheet polarizability is made eight times larger at t = 4 nm, the ratio of the two-dimensional width to the slice width falls from 1.20 to 1.05. The slice model thus recovers when the sheet dominates the fringing fields. The numerical output below lists the remaining values.

The neglected term −πξ/(12t²) of the oxide response would add πε_ox w³/(72t²) to P in the moment equation, only about 0.2 nm for either oxide. The estimate has a limit at small overdrive. For U ≪ φ the slice width grows as λ ln(2φ/U), and once w exceeds t the short-distance form of the oxide response becomes unreliable.

An uncharged channel needs separate treatment. There E + U varies as sin(kz)exp(−kx) in the oxide, and flux balance at the sheet, with air neglected, requires Pk² sin(kt) = ε_ox k cos(kt), or

kt tan(kt) = ε_ox t/P.

For small kt the decay length 1/k is λ. Without air it is 7.9 and 4.0 nm for the present oxides, longer than the λ values of 5.0 and 3.2 nm. Flux through the air makes the actual tail longer still, and it is then not a simple exponential.

**What is held fixed**

The gain of about 70 compares equal overdrives. In the strong-screening limit the carrier density is n = ε₀ε_ox U/(q²t), so it rises from 2.2 × 10¹² to 5.4 × 10¹² cm⁻² on thinning. If n is held fixed instead, U must fall in proportion to t, here to 0.40 eV. The slice width for U ≫ φ becomes

w ≈ λ√(2φ/U) = √[2ε₀Pφ/(q²n)],

which no longer contains t. In the two-dimensional solution at fixed density, w falls only from 4.66 to 4.24 nm, and T rises by a factor of 2.4. Most of the benefit at fixed overdrive is thus tied to the larger density that the thinner oxide induces.

**Why the height can stay put**

Thinning raises the field F at the contact from 1.50 to 2.44 MV/cm on the grid used here; a finer grid raises both values by about 4 per cent. For a one-dimensional estimate, treat the contact as an edge at x = 0, with an interfacial gap of width δ and relative permittivity ε_i between metal and channel and D_it interface states per energy and area. F and the gap field F_i point towards the metal. The gap field lowers the barrier, so Δφ = −qδΔF_i. A lower barrier also brings more interface states below the Fermi level, and their negative charge opposes the change:

ε_iΔF_i = ε_sΔF + qD_itΔφ/ε₀.

Eliminating ΔF_i gives

|Δφ| = qδε_sΔF/(ε_i + q²δD_it/ε₀).

For the assumed values δ = 0.3 nm, ε_i = 1 and D_it = 5 × 10¹⁴ eV⁻¹cm⁻², the shift is 0.015 eV. Without interface states it would be 0.42 eV, more than the barrier itself. In this model a dense set of interface states is what allows the gate to change the width and leave the height nearly alone. The assumed values correspond to a pinning factor ε_i/(ε_i + q²δD_it/ε₀) of 0.036. A factor near 0.1, as commonly reported for MoS₂ contacts, would give a shift of about 0.04 eV, which is no longer negligible.

Image forces are less accommodating. A charge in a polarizable sheet between oxide and air has the Fourier potential q/{ε₀[k(ε_ox+1)+Pk²]}. Transforming back, and placing an opposite charge a distance x behind a metal wall, hence 2x from the electron, gives the image energy

W(x) = −[q²/(8ε₀P)][H₀(Z)−Y₀(Z)],  Z = 2x(ε_ox+1)/P,

where Z is now a scaled distance and H₀ and Y₀ are the Struve and Neumann functions. The oxide is treated here as deep and the wall as extending through it. Added to the band profile, W would lower a 0.30 eV barrier by 0.23 eV for the thick oxide and 0.28 eV for the thin one. A correction this large cannot be treated as a small addition, so 0.30 eV is best read as an effective height that already includes it for the thick oxide. The change on thinning, 0.05 eV, would raise the estimated gain from about 70 to about 190. The deep-oxide formula leaves out the gate, which acts in two ways. It screens the image in the wall, which alone would reduce the change to about 0.03 eV, and it forms its own image of the electron, which lowers the energy by 0.016 eV for the thick oxide and 0.033 eV for the thin one. At the barrier top, less than 1 nm from the wall, the two effects nearly cancel, and the change stays at 0.05 eV. Even so, the narrowing accounts for some four fifths of the rise in logarithmic terms.

**Room temperature and real devices**

At 300 K the two-dimensional solution with Fermi statistics puts the channel edge 38 meV above the Fermi level for the thick oxide and 11 meV above it for the thin one. The band then never crosses the Fermi level, and the zero-temperature w is only a guide. Averaging the WKB transmission T(E) over −df/dE, where f is the Fermi function, at normal incidence gives 1.0 × 10⁻³ and 8.1 × 10⁻³, a gain of about 8. The same average keeps the gain near 70 at 77 K and gives about 36 at 150 K. Electrons above the barrier top contribute roughly exp(−φ/k_BT) ≈ 10⁻⁵ to either average, so most of the transmission is still tunnelling. An Arrhenius plot would then yield an activation energy affected by tunnelling, which need not equal φ.

The MoS₂ parameters are rough, and contact barriers vary with metal and processing. Away from the contact edge, the 4 nm oxide carries 2.5 MV/cm under the channel and 3.3 MV/cm under the contact. Fringing raises the field to about 4 MV/cm a few tenths of a nanometre inside the edge, still below the rough 10 MV/cm breakdown scale of good SiO₂. Closer to an ideally sharp corner the field keeps rising, to about 5 MV/cm at 0.1 nm, so the real peak depends on the shape of the edge. With a rough 3.1 eV oxide barrier and an assumed tunnelling mass of 0.4 free-electron masses, its direct-tunnelling factor is about 10⁻¹⁸. The unchanged height is also an assumption: the deep-oxide image estimate alone would move the low-temperature gain by a factor of 2.5, and including the gate hardly alters this. Thinning is therefore a useful route to a narrower barrier when the overdrive can be maintained, the interface is strongly pinned, and the oxide tolerates the field.

Table of computed values

```
Channel thickness 0.65 nm, in-plane permittivity 15.0
Oxide permittivity 3.9, effective mass 0.50 m0
Spin-valley degeneracy 4, density of states 4.18 /(eV nm2)
Barrier height 0.30 eV, gate overdrive 1.00 V
Air coefficient a 1.591, sheet polarizability P 9.75 nm
--- Oxide thickness 10.0 nm
Scale length 5.00 nm
Capacitance ratio r 193.8, b 0.0716
Carrier density, zero-T strong screening 2.16e+12 /cm2
Slice width: strong screening 3.78 nm, finite r 3.44 nm
Slice width without channel charge 1.31 nm
Width with fringing: strong screening 4.97 nm, finite r 4.57 nm
Width from 2D Poisson 4.66 nm
Slice WKB T 6.01e-04, Schroedinger T 1.26e-03
Fringing WKB ln T -9.85, T 5.26e-05
2D Poisson WKB ln T -9.47, T 7.74e-05
Contact field, 2D 1.50 MV/cm
Decay length of uncharged channel 7.91 nm
300 K: channel edge 38.5 meV from Fermi level, mean T 1.04e-03
Image lowering if added to the barrier 0.230 eV
Oxide field: channel 1.00, under contact 1.30 MV/cm
--- Oxide thickness 4.0 nm
Scale length 3.16 nm
Capacitance ratio r 77.5, b 0.1128
Carrier density, zero-T strong screening 5.39e+12 /cm2
Slice width: strong screening 2.39 nm, finite r 2.07 nm
Slice width without channel charge 0.83 nm
Width with fringing: strong screening 2.80 nm, finite r 2.45 nm
Width from 2D Poisson 2.48 nm
Slice WKB T 9.18e-03, Schroedinger T 2.08e-02
Fringing WKB ln T -5.55, T 3.87e-03
2D Poisson WKB ln T -5.26, T 5.19e-03
Contact field, 2D 2.44 MV/cm
Decay length of uncharged channel 3.97 nm
300 K: channel edge 11.1 meV from Fermi level, mean T 8.10e-03
Image lowering if added to the barrier 0.279 eV
Oxide field: channel 2.50, under contact 3.25 MV/cm
--- Thinning, ratios thin/thick
Gain at fixed overdrive: fringing WKB 73.5, 2D WKB 67.1
Slice gain: WKB 15.3, Schroedinger 16.5
Gain of mean transmission at 300 K 7.8
Fixed density: overdrive 0.40 V, width fringing 4.10 nm, 2D 4.24 nm
Fixed density: 2D WKB gain 2.39
2D/slice width ratio, thin oxide: monolayer 1.20, 8x polarizability 1.05
Interface: gap 0.3 nm, permittivity 1.0, states 5.0e+14 /(eV cm2)
Height shift on thinning: pinned 0.015 eV, without states 0.420 eV
Extra image lowering on thinning 0.049 eV, gain with it 185.2
Thin-oxide gate tunnelling, log10 T -18.1 (barrier 3.1 eV, mass 0.4 m0)
```
